# Parallel and series subthreshold conduction under a two-work-function metal gate: test program

```python
# Result under test: for two equal gate regions in subthreshold, at fixed total
# channel width W and length L, with unit ideality and local conductances,
#     G_parallel / G_series = cosh(D / (2 k T))**2
# D: work-function difference, k: Boltzmann constant, T: temperature.
# Parallel: each region is W/2 wide and L long. Series: W wide and L/2 long.
# Region A has the lower work function, region B the higher one.
# Independent road: nonlinear Poisson equation for the electron densities,
# then a two-dimensional resistor network for the conductances.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
nm = 1e-9
T = 300.0
V_th = k_B * T / q                  # thermal voltage, V
phi_A, phi_B = 4.4, 4.6             # rough TiN grain work functions, eV
phi_mid = 4.6                       # rough silicon midgap work function, eV
D = phi_B - phi_A                   # eV, numerically also V
V_G = 0.10                          # gate voltage, V
film, oxide = 6 * nm, 1 * nm        # film thickness, equivalent oxide
half = film / 2
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
C_ox = eps_ox / oxide               # capacitance of one gate, F/m2
n_i = 1e16                          # rough intrinsic density, 1/m3
mobility = 0.02                     # rough mobility, m2/(V s)
W = L = 40 * nm
mass = 0.19 * m_e                   # rough transport mass
N_c = 2.8e25                        # rough effective density of states, 1/m3


def law(difference, thermal_voltage=V_th):
    return np.cosh(difference / (2 * thermal_voltage))**2


def poisson_sheet_density(gate_voltage, work_function):
    """Electrons per area in an undoped film between two equal gates."""
    v_eff = gate_voltage - (work_function - phi_mid)
    strength = half**2 * q * n_i / eps_si

    def equations(s, y):
        return np.vstack([y[1], strength * np.exp(y[0] / V_th)])

    def boundary(center, surface):
        drive = C_ox * half / eps_si * (v_eff - surface[0])
        return np.array([center[1], surface[1] - drive])

    s = np.linspace(0, 1, 41)
    guess = np.vstack([np.full(s.size, v_eff), np.zeros(s.size)])
    solution = solve_bvp(equations, boundary, s, guess, tol=1e-8)
    assert solution.success
    fine = np.linspace(0, 1, 2001)
    density = n_i * np.exp(solution.sol(fine)[0] / V_th)
    return film * np.mean((density[1:] + density[:-1]) / 2)


def network_conductance(sheet):
    """Left-to-right conductance of a square map of sheet conductances."""
    size = sheet.shape[0]
    matrix = np.zeros((size**2, size**2))
    source = np.zeros(size**2)
    for i in range(size):
        for j in range(size):
            here = i * size + j
            for a, b in ((i + 1, j), (i, j + 1)):
                if a < size and b < size:
                    there = a * size + b
                    link = 2 / (1 / sheet[i, j] + 1 / sheet[a, b])
                    matrix[here, here] += link
                    matrix[there, there] += link
                    matrix[here, there] -= link
                    matrix[there, here] -= link
            if j == 0:                      # contact held at 1 V
                matrix[here, here] += 2 * sheet[i, j]
                source[here] += 2 * sheet[i, j]
            if j == size - 1:               # contact held at 0 V
                matrix[here, here] += 2 * sheet[i, j]
    voltage = np.linalg.solve(matrix, source).reshape(size, size)
    return np.sum(2 * sheet[:, -1] * voltage[:, -1])


def network_pair(g_a, g_b, size=12):
    """Conductances of the parallel and the series layout."""
    rows = np.full((size, size), float(g_b))
    rows[:size // 2, :] = g_a
    return network_conductance(rows), network_conductance(rows.T.copy())


def smoothed_potential(region, dx=0.25 * nm, ny=12):
    """Film potential beside a work-function step, from Laplace's equation.
    The step is at x = 0, where the odd potential vanishes."""
    nx = int(round(region / dx))
    dy = half / ny
    diag_x = np.full(nx, 2.0)
    diag_x[0], diag_x[-1] = 3.0, 1.0
    op_x = diags([-np.ones(nx - 1), diag_x, -np.ones(nx - 1)],
                 [-1, 0, 1]) / dx**2
    gate_link = 1 / (dy * (dy / 2 + eps_si / C_ox))
    diag_y = np.full(ny, 2.0) / dy**2
    diag_y[0] = 1 / dy**2
    diag_y[-1] = 1 / dy**2 + gate_link
    off_y = -np.ones(ny - 1) / dy**2
    op_y = diags([off_y, diag_y, off_y], [-1, 0, 1])
    matrix = kron(op_x, identity(ny)) + kron(identity(nx), op_y)
    source = np.zeros((nx, ny))
    source[:, -1] = gate_link * D / 2
    return spsolve(matrix.tocsc(), source.ravel()).reshape(nx, ny)


def smoothed_ratio(region):
    psi = smoothed_potential(region)
    low = np.mean(np.exp(psi / V_th), axis=1)
    high = np.mean(np.exp(-psi / V_th), axis=1)
    mean_g = (low.mean() + high.mean()) / 2
    mean_r = ((1 / low).mean() + (1 / high).mean()) / 2
    return mean_g * mean_r


# Closed-form example.
ratio = law(D)
contrast = np.exp(D / V_th)
N_A = n_i * film * np.exp((V_G - phi_A + phi_mid) / V_th)
N_B = n_i * film * np.exp((V_G - phi_B + phi_mid) / V_th)
g_A, g_B = q * mobility * N_A, q * mobility * N_B
G_par = W / L * (g_A + g_B) / 2
G_ser = W / L * 2 * g_A * g_B / (g_A + g_B)

# Poisson densities, ideality, and network conductances.
P_A = poisson_sheet_density(V_G, phi_A)
P_B = poisson_sheet_density(V_G, phi_B)
assert abs(P_A / N_A - 1) < 0.005       # small mobile-charge correction
assert abs(P_B / N_B - 1) < 0.005
step = 0.005
slope = np.log(poisson_sheet_density(V_G + step, phi_A)
               / poisson_sheet_density(V_G - step, phi_A)) / (2 * step)
ideality = 1 / (V_th * slope)
assert abs(ideality - 1) < 0.005
net_par, net_ser = network_pair(q * mobility * P_A, q * mobility * P_B)
net_ratio = net_par / net_ser
assert abs(net_par / G_par - 1) < 0.005
assert abs(net_ser / G_ser - 1) < 0.005
assert abs(net_ratio / ratio - 1) < 0.005
assert abs(ratio - 570) < 10
for difference in (0.0, 0.03, 0.1, 0.25):
    p, s = network_pair(np.exp(difference / V_th), 1.0)
    assert abs(p / s / law(difference) - 1) < 1e-6

# Same two resistors reconnected without changing their shapes.
rewired = (g_A + g_B) * (1 / g_A + 1 / g_B)

# Lateral smoothing: decay length from the profile and from the lowest mode.
profile = D / 2 - smoothed_potential(60 * nm)[:, 0]
decay_grid = 10 * nm / np.log(profile[60] / profile[100])
root = brentq(lambda z: z * np.tan(z) - C_ox * half / eps_si, 1e-6, 1.57)
decay_mode = half / root
assert abs(decay_grid / decay_mode - 1) < 0.01
smooth_20, smooth_100, smooth_1000 = [smoothed_ratio(s * nm)
                                      for s in (20, 100, 1000)]
assert smooth_20 < smooth_100 < smooth_1000 < ratio
assert abs(smooth_1000 / ratio - 1) < 0.02   # edge share of a wide region

# Other neglected effects, each taken alone.
V_high = 0.30
high_par, high_ser = network_pair(poisson_sheet_density(V_high, phi_A),
                                  poisson_sheet_density(V_high, phi_B))
T_hot = 358.0
v_one_way = np.sqrt(2 * k_B * T / (np.pi * mass))
free_path = 2 * mobility * V_th / v_one_way
path_factor = (L + 2 * free_path) / (L + free_path)


def tunnel_weight(u):
    """Thermal gain times WKB transmission at u volts below the barrier top."""
    action = 2 * (L / 2) * np.sqrt(2 * mass * q * u) / hbar
    return np.exp(u / V_th - action) / V_th


tunnel = quad(tunnel_weight, 0, D, points=[1e-4, 1e-3, 1e-2], limit=200)[0]

print(f"Temperature: {T:.0f} K; kT: {V_th:.6f} eV")
print(f"Work functions A, B: {phi_A:.1f}, {phi_B:.1f} eV (rough)")
print(f"Midgap work function: {phi_mid:.1f} eV (rough)")
print(f"Work-function difference D: {D:.3f} eV; D/kT: {D / V_th:.4f}")
print(f"Gate voltage: {V_G:.2f} V")
print(f"Film, oxide thickness: {film / nm:.1f}, {oxide / nm:.1f} nm")
print(f"Channel width, length: {W / nm:.0f}, {L / nm:.0f} nm")
print(f"Intrinsic density: {n_i * 1e-6:.1e} cm^-3 (rough)")
print(f"Mobility: {mobility * 1e4:.0f} cm2/Vs (rough)")
print(f"Sheet density A: {N_A * 1e-4:.3e} cm^-2")
print(f"Sheet density B: {N_B * 1e-4:.3e} cm^-2")
print(f"Sheet conductance A: {g_A:.3e} S")
print(f"Sheet conductance B: {g_B:.3e} S")
print(f"Local conductance contrast r: {contrast:.1f}")
print(f"Parallel conductance: {G_par:.3e} S = {G_par * 1e9:.2f} nS")
print(f"Series conductance: {G_ser:.3e} S = {G_ser * 1e9:.5f} nS")
print(f"Parallel/series ratio, formula: {ratio:.2f}")
print(f"Parallel/series ratio, Poisson + network: {net_ratio:.2f}")
print(f"r/4: {contrast / 4:.2f}")
print(f"Ideality from Poisson, region A: {ideality:.5f}")
print(f"Ratio if fixed resistors are reconnected: {rewired:.1f}")
print(f"Lateral decay length, grid: {decay_grid / nm:.3f} nm")
print(f"Lateral decay length, lowest mode: {decay_mode / nm:.3f} nm")
print(f"Smoothed ratio, 20 nm regions: {smooth_20:.1f}")
print(f"Smoothed ratio, 100 nm regions: {smooth_100:.1f}")
print(f"Smoothed ratio, 1000 nm regions: {smooth_1000:.1f}")
print(f"Ratio at gate voltage {V_high:.2f} V: {high_par / high_ser:.1f}")
print(f"Ratio at {T_hot:.0f} K: {law(D, k_B * T_hot / q):.1f}")
print(f"Ratio with ideality 1.1: {law(D, 1.1 * V_th):.1f}")
print(f"Ratio with D = {D + 0.01:.2f} eV: {law(D + 0.01):.1f}")
print(f"Mean free path estimate: {free_path / nm:.2f} nm")
print(f"Factor on ratio from finite free path: {path_factor:.3f}")
print(f"WKB tunnelling / thermal flow in B, abrupt barrier: {tunnel:.2e}")
print(f"Density A / density of states: {N_A / film / N_c:.2e} (rough)")
print(f"Mean electrons in A, no smoothing or confinement: {N_A * W * L / 2:.2e}")
print("PASS")
```

It prints:

```
Temperature: 300 K; kT: 0.025852 eV
Work functions A, B: 4.4, 4.6 eV (rough)
Midgap work function: 4.6 eV (rough)
Work-function difference D: 0.200 eV; D/kT: 7.7363
Gate voltage: 0.10 V
Film, oxide thickness: 6.0, 1.0 nm
Channel width, length: 40, 40 nm
Intrinsic density: 1.0e+10 cm^-3 (rough)
Mobility: 200 cm2/Vs (rough)
Sheet density A: 6.576e+08 cm^-2
Sheet density B: 2.871e+05 cm^-2
Sheet conductance A: 2.107e-08 S
Sheet conductance B: 9.201e-12 S
Local conductance contrast r: 2290.1
Parallel conductance: 1.054e-08 S = 10.54 nS
Series conductance: 1.839e-11 S = 0.01839 nS
Parallel/series ratio, formula: 573.02
Parallel/series ratio, Poisson + network: 572.57
r/4: 572.52
Ideality from Poisson, region A: 1.00079
Ratio if fixed resistors are reconnected: 2292.1
Lateral decay length, grid: 3.489 nm
Lateral decay length, lowest mode: 3.487 nm
Smoothed ratio, 20 nm regions: 254.5
Smoothed ratio, 100 nm regions: 499.1
Smoothed ratio, 1000 nm regions: 565.4
Ratio at gate voltage 0.30 V: 258.3
Ratio at 358 K: 164.0
Ratio with ideality 1.1: 283.9
Ratio with D = 0.21 eV: 843.4
Mean free path estimate: 8.38 nm
Factor on ratio from finite free path: 1.173
WKB tunnelling / thermal flow in B, abrupt barrier: 9.99e-03
Density A / density of states: 3.91e-05 (rough)
Mean electrons in A, no smoothing or confinement: 5.26e-03
PASS
```
